## Premises and conventions

The mask pattern is drawn in wafer-plane coordinates. A Manhattan polygon $P$ is a bounded region whose boundary is one closed, non-self-intersecting chain of edges parallel to the $x$ and $y$ axes. Collinear neighbouring edges are merged, so horizontal and vertical edges alternate. The vertices $(x_k,y_k)$, $k=1,\dots,n$, are numbered counterclockwise, which keeps the interior on the left of the direction of travel.

The polygon is uniform: its indicator function $1_P$ equals 1 inside and 0 outside. The kernel $h(x,y)$ may be real or complex and is continuous. The quantity sought at an image point $(X,Y)$ is the convolution

$$A(X,Y)=\iint_P h(X-x',\,Y-y')\,dx'\,dy'.$$

Since $P$ is bounded and $h$ is continuous, this integral exists whatever the behaviour of $h$ at infinity.

The function to be tabulated is the signed double integral of $h$ over the rectangle between the origin and $(x,y)$:

$$H(x,y)=\int_0^x\!\int_0^y h(\xi,\eta)\,d\eta\,d\xi .$$

The claim is

$$\boxed{A(X,Y)=\sum_{k=1}^{n}\sigma_k\,H(X-x_k,\,Y-y_k)}$$

with $\sigma_k=+1$ if vertex $k$ is the end of a vertical edge and $\sigma_k=-1$ if it is the start of one.

## Step 1: from area to edges

Because $h$ is continuous, the fundamental theorem of calculus gives

$$\frac{\partial H}{\partial y}=\int_0^x h(\xi,y)\,d\xi,\qquad \frac{\partial^2 H}{\partial x\,\partial y}=h(x,y).$$

Hold the image point fixed and define $G(x',y')=H(X-x',Y-y')$. Each derivative with respect to a primed coordinate brings a factor $-1$. Two such factors cancel, so

$$\frac{\partial^2 G}{\partial x'\,\partial y'}=h(X-x',Y-y').$$

With $M=\partial G/\partial y'$, the convolution becomes

$$A=\iint_P\frac{\partial M}{\partial x'}\,dx'\,dy'.$$

Now cut $P$ into horizontal strips at the ordinates of all its vertices. Within a strip no vertical edge begins or ends, so $P$ consists there of rectangles. For a rectangle with left side $x'=a$ and right side $x'=b$, integration over $x'$ leaves

$$\int \left[M(b,y')-M(a,y')\right]dy' ,$$

where $y'$ runs upward through the strip. In counterclockwise travel the interior lies on the left. A right side is therefore traversed upward and a left side downward. The downward direction supplies the minus sign of the second term, so both terms are integrals of $M\,dy'$ along the direction of travel. Adding all strips joins the pieces of each vertical edge:

$$A=\sum_{\text{vertical edges}}\ \int_{\text{start}}^{\text{end}}\frac{\partial G}{\partial y'}\,dy' .$$

## Step 2: from edges to vertices

Along a vertical edge $x'$ is constant, so the integrand is a total derivative:

$$A=\sum_{\text{vertical edges}}\left[G(\text{end})-G(\text{start})\right].$$

Since horizontal and vertical edges alternate, every vertex belongs to one vertical edge and one horizontal edge. Every vertex thus enters the sum once, with the sign $\sigma_k$ stated above. Inserting $G(x_k,y_k)=H(X-x_k,Y-y_k)$ proves the corner sum.

The signs alternate along the boundary, because the end of one vertical edge is followed, after a horizontal edge, by the start of the next. For a rectangle $a\le x'\le b$, $c\le y'\le d$ the rule gives

$$A=H(X-a,Y-c)-H(X-b,Y-c)+H(X-b,Y-d)-H(X-a,Y-d).$$

A hole is handled by the same rule when its boundary is traversed clockwise, since the material then again lies on the left.

## Step 3: when a quadrant integral may replace $H$

Suppose $H$ is replaced by $H(x,y)+a(x)+b(y)$, with arbitrary functions $a$ and $b$. The two vertices of a vertical edge share $x_k$ and have opposite signs, so the contributions of $a$ cancel in pairs. The two vertices of a horizontal edge share $y_k$ and also have opposite signs, so the contributions of $b$ cancel too. The corner sum is unchanged.

If $h$ is absolutely integrable over the plane, its quadrant integral

$$Q(x,y)=\int_{-\infty}^{x}\!\int_{-\infty}^{y}h(\xi,\eta)\,d\eta\,d\xi$$

exists. Splitting both ranges at zero gives

$$Q(x,y)=H(x,y)+\underbrace{\int_0^x\!\int_{-\infty}^0 h\,d\eta\,d\xi}_{\text{function of }x}+\underbrace{\int_{-\infty}^0\!\int_0^y h\,d\eta\,d\xi}_{\text{function of }y}+\underbrace{\int_{-\infty}^0\!\int_{-\infty}^0 h\,d\eta\,d\xi}_{\text{constant}} .$$

Thus $Q$ and $H$ produce the same convolution. For a kernel that is not absolutely integrable, $H$ remains usable because it involves a finite rectangle. The optical kernel derived next is such a case.

## Step 4: the leading kernel of the immersion model

The imaging model is scalar, in focus and free of aberrations. It has a thin mask, a circular pupil of unit transmission and an on-axis point source. Obliquity factors are set to 1.

Let $\lambda$ be the vacuum wavelength and $\mathrm{NA}=n_i\sin\vartheta$ the numerical aperture in an immersion liquid of index $n_i$. The wavelength in the liquid is $\lambda/n_i$, so the largest transmitted spatial frequency is

$$f_0=\frac{\sin\vartheta}{\lambda/n_i}=\frac{\mathrm{NA}}{\lambda}.$$

The pupil $\Pi(\mathbf f)$ equals 1 for $|\mathbf f|\le f_0$ and 0 outside. For the point source, the transmission cross coefficient is the product $\Pi(\mathbf f)\,\Pi^*(\mathbf f')$. This operator has rank one. Its leading kernel is therefore the only one with a nonzero eigenvalue. With the square root of that eigenvalue absorbed into the kernel, $h$ is the inverse Fourier transform of $\Pi$:

$$h(r)=\iint_{|\mathbf f|\le f_0}e^{2\pi i\,\mathbf f\cdot\mathbf r}\,d^2f
=2\pi\int_0^{f_0}J_0(2\pi\rho r)\,\rho\,d\rho
=\frac{f_0\,J_1(2\pi f_0 r)}{r}.$$

The second form follows from the angular integral, the third from $\frac{d}{dz}[zJ_1(z)]=zJ_0(z)$. At $r=0$ the continuous value is $\pi f_0^2$.

At large $r$, $J_1(2\pi f_0r)$ oscillates with an amplitude proportional to $r^{-1/2}$. The amplitude of $h$ falls as $r^{-3/2}$, and with the area element $2\pi r\,dr$ the integral of $|h|$ grows as $\int r^{-1/2}dr$. It diverges, so the table is built from $H$.

## Step 5: the table as a single integral

Insert the Fourier form of $h$ into $H$ and exchange the orders of integration. This is allowed because all ranges are finite and the integrand is bounded. Write $\mathbf f=(f,g)$. The disc is symmetric under $f\to-f$ and under $g\to-g$, so the parts of the exponentials that are even in $f$ and in $g$ remain:

$$H(x,y)=\iint_{f^2+g^2\le f_0^2}\frac{\sin(2\pi fx)}{2\pi f}\,\frac{\sin(2\pi gy)}{2\pi g}\,df\,dg .$$

At fixed $f$, the variable $g$ runs from $-s$ to $s$ with $s=\sqrt{f_0^2-f^2}$. With the sine integral $\mathrm{Si}(z)=\int_0^z\frac{\sin t}{t}dt$,

$$\int_{-s}^{s}\frac{\sin(2\pi gy)}{2\pi g}\,dg=\frac{\mathrm{Si}(2\pi sy)}{\pi},$$

and hence

$$H(x,y)=\frac1\pi\int_{-f_0}^{f_0}\frac{\sin(2\pi fx)}{2\pi f}\,\mathrm{Si}(2\pi sy)\,df .$$

The integrand is even in $f$. Substituting $f=f_0\sin\theta$ on the positive half gives $df/f=\cot\theta\,d\theta$ and $s=f_0\cos\theta$. With $u=2\pi f_0x$ and $v=2\pi f_0y$,

$$H=\frac{1}{\pi^2}\int_0^{\pi/2}\sin(u\sin\theta)\,\cot\theta\;\mathrm{Si}(v\cos\theta)\,d\theta .$$

$H$ is dimensionless and odd in each argument, so a table for $x\ge0$, $y\ge0$ covers all four quadrants.

## Step 6: error of a table lookup

Let the table have nodes at multiples of a pitch $\Delta$ in both directions, with bilinear interpolation between them. Linear interpolation of a twice continuously differentiable function $F$ of one variable errs by at most $\Delta^2\max|F''|/8$. Denote interpolation in $x$ and $y$ by $L_x$ and $L_y$. Then

$$H-L_yL_xH=(H-L_yH)+L_y(H-L_xH).$$

Since $L_y$ forms a weighted mean with nonnegative weights, it does not increase the maximum error passed to it. The bilinear error is therefore at most

$$\frac{\Delta^2}{8}\left(\max|H_{xx}|+\max|H_{yy}|\right).$$

Differentiating the integral over $f$ twice gives

$$H_{xx}=-\frac1\pi\int_{-f_0}^{f_0}2\pi f\,\sin(2\pi fx)\,\mathrm{Si}(2\pi sy)\,df .$$

Successive lobes of $\sin t/t$ for $t>0$ alternate in sign and shrink in area, so $|\mathrm{Si}|$ never exceeds $\mathrm{Si}(\pi)$. With $|\sin|\le1$ and $\int_{-f_0}^{f_0}2\pi|f|\,df=2\pi f_0^2$,

$$|H_{xx}|\le 2\,\mathrm{Si}(\pi)\,f_0^2 .$$

The same bound holds for $H_{yy}$, because the disc is unchanged when $x$ and $y$ are exchanged. One lookup thus errs by at most $\tfrac12\mathrm{Si}(\pi)(f_0\Delta)^2$, and a polygon with $n$ vertices by at most

$$\varepsilon=\frac n2\,\mathrm{Si}(\pi)\,(f_0\Delta)^2 .$$

## Step 7: cost per image point

Once the table covers the required coordinate differences, one image point needs $n$ lookups, combined in one signed sum. The polygon's area does not enter this count. Enlarging a polygon by a factor $q$ in both directions leaves $n$ unchanged, whereas a sum over cells of fixed side $\Delta$ has $\mathrm{area}/\Delta^2$ terms and grows by $q^2$. A larger polygon may need a table with a wider range, but not more lookups.

By linearity, several polygons require as many lookups as they have vertices in total. If an image model uses $K$ continuous kernels, each kernel has its own table and the count is multiplied by $K$.

## Numerical illustration: an L-shaped gate

The model ArF immersion scanner has $\lambda=$ 193 nm and $\mathrm{NA}=$ 1.35. An opaque L-shaped gate lies on a clear background of transmission 1. Its vertical arm is 60 nm wide and reaches from $y=0$ to 300 nm. Its foot reaches from $x=0$ to 200 nm and is 80 nm high. All lengths are at wafer scale.

The mask function is $1-1_P$. The constant background has spatial frequency zero, where the pupil equals 1, so its image field is 1. The image field and intensity, relative to the clear field, are

$$E=1-A,\qquad I=E^2 .$$

The image point is on the centre line of the arm, at $X=$ 30 nm and $Y=$ 202 nm. The table pitch is $\Delta=$ 4 nm. Every coordinate difference below lies midway between nodes, so each bilinear lookup is the mean of four node values.

| Vertex (nm) | $\sigma_k$ | $X-x_k$ (nm) | $Y-y_k$ (nm) | $H$ by integration | $H$ by lookup |
|---|---:|---:|---:|---:|---:|
| (0, 0) | +1 | 30 | 202 | 0.19154 | 0.19130 |
| (200, 0) | −1 | -170 | 202 | -0.25927 | -0.25921 |
| (200, 80) | +1 | -170 | 122 | -0.21835 | -0.21849 |
| (60, 80) | −1 | -30 | 122 | -0.19395 | -0.19373 |
| (60, 300) | +1 | -30 | -98 | 0.20738 | 0.20710 |
| (0, 300) | −1 | 30 | -98 | -0.20738 | -0.20710 |

The signed sum of the integrated values is $A=$ 0.84116, and that of the lookups is 0.83994. Their difference lies within the bound $\varepsilon=$ 0.0043. The lookups give a field $E=$ 0.1601 and a relative intensity $I=$ 0.0256.

A field error of at most $\varepsilon$ changes the intensity by at most $\varepsilon(2|E|+\varepsilon)=$ 0.0014. The corner sum uses 6 lookups for this image point, while a direct sum over square cells of side $\Delta$ would have 1825 terms.